CHANGING THE REFERENCE STATE OF ELASTIC CONSTANTS
A self-study guide, worked out on a model of MgO under pressure

Cover the text below each line marked PREDICT, write down your answer, then read on.

1. THE QUESTION

A crystal at zero pressure is state 0. A homogeneous deformation F carries it to state 1, for instance a compressed state. The elastic constants of state 0 are known to several orders. What are the constants when strain and energy density are referred to state 1?

Conventions. A material vector X of state 0 becomes x = F X in state 1, with components x_i = F_iK X_K. Repeated indices are summed. J = det F is positive and equals the ratio of volumes, state 1 to state 0. The strain of state 1 relative to state 0 is

η = ½ (FᵀF − 1).

A further homogeneous deformation G, also with positive determinant, leads from state 1 to state 2. Its strain relative to state 1 is η′ = ½ (GᵀG − 1). The strain of state 2 relative to state 0 is called E.

W(E) is the Helmholtz free energy per unit volume of state 0 at a fixed temperature. For constants at fixed entropy, read W as the internal energy. The thermodynamic elastic constants of order n are the n-th derivatives of W with respect to strain at E = 0:

C_KLMN = ∂²W/∂E_KL ∂E_MN,
C_KLMNPQ = ∂³W/∂E_KL ∂E_MN ∂E_PQ, and so on.

W is written symmetrically in E_KL and E_LK, and its nine arguments are then differentiated as if independent. The constants C′ of state 1 are defined in the same way from W′(η′), the free energy per unit volume of state 1, at η′ = 0.

The result to be derived is

C′_ijkl = (1/J) F_iK F_jL F_kM F_lN [ C_KLMN + C_KLMNPQ η_PQ + ½ C_KLMNPQRS η_PQ η_RS + … ].   (R)

2. FIRST DERIVATION: COMPOSING THE STRAINS

Strain measures the change of squared length. For a material vector dX of state 0, with images dx in state 1 and dy in state 2,

dy·dy = dX·(1 + 2E)·dX and dy·dy = dx·(1 + 2η′)·dx.

PREDICT: do the two strains simply add, so that E = η + η′?

They do not, because η′ acts on dx and E acts on dX. Insert dx = F dX into the second expression:

dy·dy = dX·(FᵀF + 2Fᵀη′F)·dX.

This holds for every dX, and both matrices are symmetric, so they are equal: 1 + 2E = FᵀF + 2Fᵀη′F. With FᵀF = 1 + 2η,

E = η + Fᵀη′F, or E_KL = η_KL + F_iK F_jL η′_ij.   (1)

Next comes the energy density. The same piece of matter has J times its old volume in state 1, while its free energy in state 2 does not depend on the bookkeeping.

PREDICT: does W′ equal J W or W/J?

Free energy = W × (volume in state 0) = W′ × (volume in state 1). Hence

W′(η′) = (1/J) W(η + Fᵀη′F).   (2)

Now differentiate. By (1), E depends on η′ linearly apart from a constant, with coefficients F_iK F_jL. Each derivative with respect to η′_ij therefore turns into F_iK F_jL times a derivative with respect to E_KL.

PREDICT: does the second derivative contain an extra term with the first derivative of W, that is, with the stress?

Such a term would need a second derivative of E with respect to η′. That derivative is zero by (1), so

C′_ijkl = (1/J) F_iK F_jL F_kM F_lN [∂²W/∂E_KL ∂E_MN] taken at E = η.   (3)

The bracket is a function of strain. Its Taylor series about E = 0, evaluated at η, has the coefficients

C_KLMN, C_KLMNPQ, ½ C_KLMNPQRS, …

Inserting the series into (3) gives (R). For order n the same steps give 1/J, then n pairs of factors F, then the n-th derivative of W at η.

3. SECOND DERIVATION: COUNTING WITH LATTICE VECTORS

This route never combines two strains. It finds a formula for the constants of a crystal in any state, then writes that formula down twice.

Let b_1, b_2, b_3 be the primitive lattice vectors of the crystal in some state, with cell volume v. Greek indices label the vectors, and b_αi is the i-th component of b_α. The scalar products

g_αβ = b_α·b_β

fix the cell up to a rotation, once its handedness is given. A rotation does not change the free energy, so the free energy per cell is a function Φ(g). The atoms inside the cell are taken at equilibrium for each g, and their relaxation is thus contained in Φ.

PREDICT: if the crystal is strained by η′ from this state, what becomes of g_αβ?

Each b_α becomes G b_α, and GᵀG = 1 + 2η′. The new scalar product is

b_α·(1 + 2η′)·b_β = g_αβ + 2 b_αi b_βj η′_ij.

Every strain derivative therefore yields a factor 2 b_αi b_βj and a derivative of Φ with respect to g_αβ. Let Φ_αβγδ denote the second derivative with respect to g_αβ and g_γδ, with the same symmetric convention as for W. Dividing by the cell volume gives the constants of this state:

(4/v) b_αi b_βj b_γk b_δl Φ_αβγδ(g).   (4)

For order n the factor 4 is replaced by 2ⁿ, with n pairs of lattice vectors. Nothing in (4) refers to any other state.

First use: state 0, with lattice vectors a_α, cell volume v₀ and scalar products g⁰:

C_KLMN = (4/v₀) a_αK a_βL a_γM a_δN Φ_αβγδ(g⁰).   (5)

Second use: state 1.

PREDICT: which three ingredients of (5) change, and how?

The vectors become F a_α, the volume becomes J v₀, and the scalar products become

g¹_αβ = a_α·FᵀF·a_β = g⁰_αβ + 2 a_αP a_βQ η_PQ.

So (4) reads

C′_ijkl = (1/J) F_iK F_jL F_kM F_lN × (4/v₀) a_αK a_βL a_γM a_δN Φ_αβγδ(g¹).   (6)

Expand Φ_αβγδ(g¹) about g⁰:

Φ_αβγδ(g⁰) + 2 a_εP a_ζQ η_PQ Φ_αβγδεζ(g⁰) + ½ · 4 a_εP a_ζQ a_θR a_κS η_PQ η_RS Φ_αβγδεζθκ(g⁰) + …

Multiply by (4/v₀) a_αK a_βL a_γM a_δN. The first term becomes C_KLMN by (5). The second has the factor 8/v₀ and six lattice vectors, which is the third-order constant C_KLMNPQ times η_PQ. The third has ½ · 16/v₀ and eight lattice vectors, which is ½ C_KLMNPQRS η_PQ η_RS. Equation (6) has become (R).

4. WHAT EACH ROUTE ASSUMES

Both routes assume:
• homogeneous deformations F and G with positive determinant;
• a free energy unchanged by rotation of the body;
• one thermal condition throughout, fixed temperature or fixed entropy;
• a smooth free energy whose Taylor series about state 0 represents the required derivative at η.

The first route also assumes that a free-energy density W(E) exists. It uses no lattice, so it covers a glass too, if the glass has such a W.

The second route also assumes a periodic crystal whose lattice vectors follow the homogeneous deformation, and a cell free energy Φ(g) with the atoms in the cell relaxed. It needs neither the composition rule (1) nor the density rule (2).

5. TWO SHORT EXERCISES WITH (R)

Exercise A. Stretch the crystal by a factor s along axis 1 and leave the other axes alone. What is C′_1111?

PREDICT: which power of s stands in front?

Here F_11 = s, J = s and η_11 = ½ (s² − 1), and the other components of η vanish. Four factors F over one J give s³:

C′_1111 = s³ [ C_1111 + C_111111 η_11 + ½ C_11111111 η_11² + … ].

Exercise B. Apply a simple shear, F_12 = γ with a unit diagonal, to a cubic crystal whose W is quadratic in E. What is C′_1111?

The first row of F is (1, γ, 0), and J = 1. The third- and higher-order constants are zero by premise. Write C11 = C_1111, C12 = C_1122 and C44 = C_2323; cubic symmetry gives C_1212 = C44.

PREDICT: how often does C44 occur in the sum?

It occurs four times, as C_1212, C_1221, C_2112 and C_2121, each with γ². The terms with C_1122 and C_2211 give C12 twice, also with γ², so

C′_1111 = C11 (1 + γ⁴) + 2γ² C12 + 4γ² C44.

6. ISOTROPIC STRETCH

Let F = s·1. Then J = s³, and η has the equal diagonal elements ½ (s² − 1), from here on written η.

PREDICT: what power of s belongs to the constants of order n?

There are 2n factors F and one factor 1/J, so the power is s²ⁿ⁻³: 1/s for stress, s for second order, s³ for third order. This power multiplies the n-th derivative of W at the strain η. It does not by itself convert the constant of state 0, because the bracket in (R) still contributes.

For a cubic crystal with the symmetry of rock salt, in Voigt notation (11→1, 22→2, 33→3, 23→4, 13→5, 12→6), the third-order constants satisfy C122 = C133 = C112 and C244 = C344 = C155. If W stops after third order, (R) becomes

C′11 = s [ C11 + (C111 + 2C112) η ],
C′12 = s [ C12 + (2C112 + C123) η ],
C′44 = s [ C44 + (C144 + 2C155) η ].   (7)

The constant C456 is absent because the strain is diagonal.

7. A MODEL OF MgO AT 20 GPa

The second-order constants are compiled values for rock-salt MgO (Råsander 2015): C11 = 306 GPa, C12 = 95 GPa, C44 = 157 GPa. The model takes them as isothermal constants at zero pressure. The third-order constants are assumed parameters: C111 = −5000 GPa, C112 = −100 GPa, C123 = −70 GPa, C144 = 100 GPa, C155 = −650 GPa. Constants of fourth and higher order are assumed to be zero. The results below belong to this model.

First find s from the pressure p. Let S be ∂W/∂E_11 at the isotropic strain η. The three diagonal elements contribute equally and dη = s ds, so dW = 3S s ds. Compression work per unit volume of state 0 is −p dJ, with dJ = 3s² ds.

PREDICT: what is p in terms of S and s?

Setting dW = −p dJ gives p = −S/s, with the power 1/s expected for n = 1. Differentiating the cubic polynomial W gives

S = (C11 + 2C12) η + ½ (C111 + 6C112 + 2C123) η².

The stretch is thus the root of S + p s = 0. For s between 0 and 1, η is negative. The combination C111 + 6C112 + 2C123 is negative too, so S rises with s, and so does S + p s. The sum is negative at s = 0 and equals p at s = 1. There is one root in between:

s = 0.9667, η = −0.0328, J = 0.903.

PREDICT: the factor s is below 1. Does C′11 lie below C11?

Evaluate (7). The middle column keeps the factor s but drops the third-order term. All entries are in GPa.

Constant | zero pressure | factor s alone | full result (7)
C11 | 306 | 296 | 461
C12 | 95 | 91.8 | 100
C44 | 157 | 152 | 190

The factor alone lowers each constant, but the third-order term reverses the change in all three cases.

8. CHECK AGAINST THE COMPRESSION CURVE

The bulk modulus is B = −V dp/dV. Since V is proportional to s³, B = −(s/3) dp/ds.

PREDICT: is B equal to (C′11 + 2C′12)/3?

Differentiate p = −S/s, using dη/ds = s:

dp/ds = S/s² − dS/dη.

By (3), s dS/dη = C′11 + 2C′12, because raising η raises all three diagonal strains together. Therefore

B = −S/(3s) + (C′11 + 2C′12)/3 = (C′11 + 2C′12 + p)/3.

The extra p/3 arises because C′11 and C′12 are strain derivatives of the energy, whereas B is a derivative of the pressure. In the model B = 227 GPa at 20 GPa, against (C11 + 2C12)/3 = 165 GPa at zero pressure.

9. THE RETURN TRIP

Now take the compressed state as the reference and go back to zero pressure. The deformation is F = (1/s)·1, and its strain relative to the compressed state is

η_b = ½ (1/s² − 1) = 0.0351.

PREDICT: which third-order constants belong in the bracket, those of state 0 or those of state 1?

The bracket needs constants of the starting state, now state 1. With no fourth-order terms, each third-order constant of state 1 is s³ times that of state 0; for example, C′111 = −4520 GPa. Then (R) gives

(1/s) [ C′11 + s³ (C111 + 2C112) η_b ]
= C11 + (C111 + 2C112)(η + s² η_b).

Since s² η_b = ½ (1 − s²) = −η, the last bracket vanishes and C11 = 306 GPa returns. The change of reference state has been undone.